# Why a magnetic field keeps memory in the dilute Lorentz gas: a numerical check

```python
# Two-dimensional Lorentz gas in a magnetic field, Boltzmann-Grad limit.
# Claim: with q = exp(-2 pi R/l), a fraction q of electrons never collides,
# the next hit after a collision is on the same disk with probability q, and
#   K = integral of <v(t) v*(0)>/v^2
#     = (1-q)/(nu*(1-(1-q)*S) - i*omega) + i*q/omega,  D_xx = v^2 Re(K)/2,
#   S = sum_{k>=0} q^k g_{k+1},  g_m = <exp(i m psi)> = 1/(1-4 m^2).
# R: cyclotron radius, a: disk radius, n: disk density, l = 1/(2 n a),
# nu = v/l, omega = v/R, psi: deflection at one hit, period = 2 pi/omega.
# Model calculations use l = v = nu = 1; the example uses SI internally.
from itertools import chain
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.spatial import cKDTree
from scipy.stats import norm

rng = np.random.default_rng(2718)


def deflection_mean(m):
    return 1.0 / (1.0 - 4.0 * m * m)


def return_sum(q):
    root = np.sqrt(q)
    return -(0.5 - (1 - q) * np.arctanh(root) / (2 * root)) / q


def kinetic_integral(period):
    q, omega = np.exp(-period), 2 * np.pi / period
    wandering = (1 - q) / (1 - (1 - q) * return_sum(q) - 1j * omega)
    return wandering + 1j * q / omega


def boltzmann_integral(period):
    return 1 / (4 / 3 - 2j * np.pi / period)


def solve_delay_equation(period, n_periods=40, n_steps=800):
    """Velocity correlation in the frame rotating at omega, all electrons."""
    h, q = period / n_steps, np.exp(-period)
    orders = np.arange(n_periods + 1)
    g = deflection_mean(orders)
    kernel = q ** orders[:-1] * (g[1:] - g[:-1])
    y = np.zeros((n_periods, n_steps + 1))
    for j in range(n_periods):
        y[j, 0] = 1.0 if j == 0 else y[j - 1, -1] - (q if j == 1 else 0.0)
        source = np.zeros(n_steps + 1)
        for k in range(1, j + 1):
            source += kernel[k] * y[j - k]
        for i in range(n_steps):
            known = y[j, i] * (1 + h * kernel[0] / 2)
            known += h * (source[i] + source[i + 1]) / 2
            y[j, i + 1] = known / (1 - h * kernel[0] / 2)
    total = y[:, :-1].copy()
    total[1:] += q                      # add the electrons known to circle
    total = total.ravel()
    time = h * np.arange(total.size)
    running = cumulative_trapezoid(
        np.exp(2j * np.pi * time / period) * total, time, initial=0)
    return time, total, running[-n_steps:].mean()


def simulate_disks(R, a, box, n_electrons, t_end, grid_step):
    """Exact arcs and specular reflections among real disks, l = v = 1."""
    period = 2 * np.pi * R
    disks = rng.random((int(round(box**2 / (2 * a))), 2)) * box
    disk_z = disks[:, 0] + 1j * disks[:, 1]
    tree = cKDTree(disks, boxsize=box)
    start = rng.random((int(1.3 * n_electrons), 2)) * box
    start = start[tree.query(start)[0] > a][:n_electrons]
    assert len(start) == n_electrons
    theta = rng.random(n_electrons) * 2 * np.pi
    centre = start[:, 0] + 1j * start[:, 1] - R * np.exp(1j * theta)
    t = np.zeros(n_electrons)
    last_disk = np.full(n_electrons, -1)
    last_turn = np.zeros(n_electrons, complex)
    grid = np.arange(0, t_end + grid_step / 2, grid_step)
    centres = np.repeat(centre[:, None], grid.size, axis=1)
    phases = np.repeat(np.exp(1j * theta)[:, None], grid.size, axis=1)
    active = np.arange(n_electrons)
    free_fraction, n_same, n_next, turn_error = None, 0, 0, 0.0
    while active.size:
        c = centre[active]
        points = np.column_stack((c.real % box, c.imag % box))
        lists = tree.query_ball_point(points, R + a, return_sorted=False)
        counts = np.fromiter((len(x) for x in lists), int, len(lists))
        cand = np.fromiter(chain.from_iterable(lists), int, counts.sum())
        owner = np.repeat(np.arange(active.size), counts)
        w = disk_z[cand] - c[owner]
        w -= box * (np.round(w.real / box) + 1j * np.round(w.imag / box))
        keep = np.abs(np.abs(w) - R) < a
        w, cand, owner = w[keep], cand[keep], owner[keep]
        rho = np.abs(w)
        half = np.sqrt((a**2 - (rho - R)**2) / (4 * R * rho))
        entry = np.angle(w) - 2 * np.arcsin(half)
        arc = (entry - theta[active][owner]) % (2 * np.pi)
        order = np.lexsort((arc, owner))
        who, first = np.unique(owner[order], return_index=True)
        pick = order[first]
        if free_fraction is None:
            free_fraction = 1 - who.size / n_electrons
        ids = active[who]
        hit_time = t[ids] + arc[pick] * R
        inside = hit_time <= t_end
        ids, pick, hit_time = ids[inside], pick[inside], hit_time[inside]
        if ids.size == 0:
            break
        radius = np.exp(1j * (theta[ids] + arc[pick]))
        point = centre[ids] + R * radius
        normal = (R * radius - w[pick]) / a
        u = 1j * radius
        u_new = u - 2 * np.real(u * np.conj(normal)) * normal
        u_new /= np.abs(u_new)
        turn = u_new / u
        same = cand[pick] == last_disk[ids]
        # only hits followed for a full period are counted: no time bias
        counted = (last_disk[ids] >= 0) & (t[ids] < t_end - period)
        n_same += np.count_nonzero(same & counted)
        n_next += np.count_nonzero(counted)
        if same.any():
            gap = np.abs(turn[same] - last_turn[ids][same]).max()
            turn_error = max(turn_error, gap)
        theta[ids] = np.angle(-1j * u_new)
        centre[ids] = point + 1j * R * u_new
        t[ids], last_disk[ids], last_turn[ids] = hit_time, cand[pick], turn
        later = grid[None, :] >= hit_time[:, None]
        centres[ids] = np.where(later, centre[ids][:, None], centres[ids])
        rotating = np.exp(1j * (theta[ids] - hit_time / R))
        phases[ids] = np.where(later, rotating[:, None], phases[ids])
        active = ids

    def spread(lag):
        return np.mean(np.abs(centres[:, lag:] - centres[:, :-lag])**2)

    k1, k2 = int(round(4 / grid_step)), int(round(12 / grid_step))
    diffusion = (spread(k2) - spread(k1)) / (4 * (k2 - k1) * grid_step)
    return free_fraction, n_same / n_next, turn_error, diffusion, phases


# --- hard-disk deflection averages and the closed form of the return sum
for m in range(1, 6):
    mean = quad(lambda b: 0.5 * np.cos(m * (np.pi - 2 * np.arcsin(b))),
                -1, 1, limit=200)[0]
    assert abs(mean - deflection_mean(m)) < 1e-6
for q_test in (0.05, 0.4, 0.9):
    k = np.arange(2000)
    explicit = np.sum(q_test**k * deflection_mean(k + 1))
    assert abs(explicit - return_sum(q_test)) < 1e-10

# --- delay equation integrated in time against the closed form of K
for period in (0.5, 1.0, 3.0):
    numeric = solve_delay_equation(period)[2]
    formula = kinetic_integral(period)
    assert abs(numeric - formula) < 3e-3 * formula.real
    if period == 1.0:
        k_numeric, k_formula = numeric, formula

# --- strong-field law, taken after the Boltzmann-Grad limit
tiny = 1e-4
strong = kinetic_integral(tiny).real / boltzmann_integral(tiny).real
assert abs(strong / (0.75 * tiny) - 1) < 5e-3

# --- real disks, small but finite a; nu*period = 1
R_test, a_test, n_el = 1 / (2 * np.pi), 0.0008, 8000
free, same_disk, turn_gap, d_disks, phases = simulate_disks(
    R_test, a_test, 8.0, n_el, 24.0, 0.5)
q_unit = np.exp(-1.0)
# tolerances: over four standard errors plus corrections of order a/R
assert abs(free - q_unit) < 0.025
assert abs(same_disk - q_unit) < 0.02
assert turn_gap < 1e-6
time, correlation, _ = solve_delay_equation(1.0)
rows = []
for lag in (1, 3, 5):
    measured = np.mean(np.real(phases[:, lag:] * phases[:, :-lag].conj()))
    predicted = np.interp(0.5 * lag, time, correlation)
    assert abs(measured - predicted) < 0.025
    rows.append((0.5 * lag, measured, predicted, np.exp(-2 * lag / 3)))
d_theory = k_formula.real / 2
d_markov = boltzmann_integral(1.0).real / 2
# finite a lets electrons revisit earlier disks: a few per cent expected
assert abs(d_disks / d_theory - 1) < 0.12
assert abs(d_disks / d_markov - 1) > 0.25

# --- sideways shift of an orbit after one turn with weak angular noise
noise_path, n_arc, n_orbit = 1000.0, 300, 6000      # R = 1
step = 2 * np.pi / n_arc
kicks = rng.normal(0, np.sqrt(2 * step / noise_path), (n_orbit, n_arc))
heading = step * np.arange(n_arc) + np.cumsum(kicks, axis=1)
shift = np.sum(np.sin(heading), axis=1) * step      # normal to first heading
assert abs(np.mean(shift**2) / (2 * np.pi / noise_path) - 1) < 0.1

# --- GaAs electron gas with random antidots (rough typical parameters)
density, mass = 3e15, 0.067 * const.m_e
antidot_radius, antidot_density = 100e-9, 1e12
field, temperature, mobility = 0.1, 1.5, 1000.0
k_f = np.sqrt(2 * np.pi * density)
v_f = const.hbar * k_f / mass
fermi_energy = mass * v_f**2 / 2
path = 1 / (2 * antidot_density * antidot_radius)
R_c = const.hbar * k_f / (const.e * field)
x = 2 * np.pi * R_c / path
q = np.exp(-x)
K, K_B = kinetic_integral(x), boltzmann_integral(x)
D, D_B = (v_f * path * z.real / 2 for z in (K, K_B))
ratio = D / D_B
rho_scale = mass * v_f / (density * const.e**2 * path)
rho, rho_B = (rho_scale * (1 / z).real for z in (K, K_B))

# effects left out of the limit
finite = simulate_disks(R_c / path, antidot_radius / path, 30.0,
                        8000, 24.0, 0.5)
D_finite = finite[3] * v_f * path
background = const.hbar * k_f * mobility / const.e
delta = np.sqrt(2 * np.pi * R_c**3 / background)
s = delta / antidot_radius
still_hits = quad(lambda b: 0.5 * (norm.cdf((1 - b) / s)
                                   - norm.cdf((-1 - b) / s)), -1, 1)[0]
needed_path = 2 * np.pi * R_c**3 / antidot_radius**2
needed_mobility = needed_path * const.e / (const.hbar * k_f)
omega_c = const.e * field / mass
thermal = 2 * np.pi**2 * const.k * temperature / (const.hbar * omega_c)
damping = thermal / np.sinh(thermal)
filling_threshold = 1.128      # continuum percolation of equal disks, rough
threshold = filling_threshold / np.pi
closeness = antidot_density * (R_c + antidot_radius)**2
meV = 1e-3 * const.e

print("DISK SIMULATION, units l = v = 1, 2 pi R/l = 1")
print(f"disk radius a/l = {a_test:.4f}, a/R = {a_test/R_test:.4f}")
print(f"electrons = {n_el}")
print(f"never collide: disks {free:.4f}, exp(-1) {q_unit:.4f}")
print(f"next hit on same disk: disks {same_disk:.4f}")
print(f"largest change of exp(i psi) on return = {turn_gap:.1e}")
print("velocity correlation in rotating frame:")
for lag, measured, predicted, markov in rows:
    print(f" t nu={lag:.1f}: disks {measured:.4f},"
          f" delay eq {predicted:.4f}, Boltzmann {markov:.4f}")
print(f"D/(v l): disks {d_disks:.5f}, formula {d_theory:.5f}")
print(f"D/(v l): Boltzmann {d_markov:.5f}")
print(f"nu K, delay eq = {k_numeric.real:.5f} + {k_numeric.imag:.5f} i")
print(f"nu K, formula  = {k_formula.real:.5f} + {k_formula.imag:.5f} i")
print(f"strong field: (D/D_B)/(nu T) = {strong/tiny:.4f} at nu T = {tiny}")
print("GaAs ANTIDOT EXAMPLE, rough inputs")
print(f"electron density = {density*1e-4:.1e} cm^-2")
print(f"effective mass = {mass/const.m_e:.3f} m_e")
print(f"antidot radius = {antidot_radius*1e9:.0f} nm")
print(f"antidot density = {antidot_density*1e-12:.1f} um^-2")
print(f"field = {field:.2f} T, temperature = {temperature:.1f} K")
print(f"background mobility = {mobility*1e4:.1e} cm^2/Vs")
print(f"Fermi wave number = {k_f*1e-9:.4f} nm^-1")
print(f"Fermi velocity = {v_f:.3e} m/s")
print(f"Fermi energy = {fermi_energy/meV:.2f} meV")
print(f"mean free path l = {path*1e6:.3f} um")
print(f"cyclotron radius R = {R_c*1e6:.4f} um")
print(f"2 pi R/l = {x:.4f}")
print(f"circling fraction q = {q:.4f}")
print(f"return sum S = {return_sum(q):.4f}")
print(f"D_xx = {D*1e4:.1f} cm^2/s, Boltzmann {D_B*1e4:.1f} cm^2/s")
print(f"D_xx/Boltzmann = {ratio:.4f}")
print(f"factor from circling 1-q = {1-q:.4f}")
print(f"factor from repeated hits = {ratio/(1-q):.4f}")
print(f"resistivity = {rho:.3f} ohm, Boltzmann {rho_B:.3f} ohm")
print("NEGLECTED EFFECTS IN THE EXAMPLE")
print(f"a/R = {antidot_radius/R_c:.4f}")
print(f"disk area fraction = {np.pi*antidot_density*antidot_radius**2:.4f}")
print(f"D_xx with finite disks = {D_finite*1e4:.1f} cm^2/s")
print(f"finite disks/limit formula = {D_finite/D:.3f}")
print(f"circling fraction with finite disks = {finite[0]:.4f}")
print(f"n(R+a)^2 = {closeness:.3f}, localization below {threshold:.2f}")
print(f"background mean free path = {background*1e6:.1f} um")
print(f"orbit shift per turn = {delta*1e9:.0f} nm, shift/a = {s:.2f}")
print(f"returns still hitting the disk = {still_hits:.3f}")
print(f"mobility for shift = a: {needed_mobility*1e4:.2e} cm^2/Vs")
print(f"diffraction angle 1/(k_F a) = {1/(k_f*antidot_radius):.4f} rad")
print(f"Landau level spacing = {const.hbar*omega_c/meV:.4f} meV")
print(f"thermal damping of quantum oscillations = {damping:.1e}")
print(f"k_B T/E_F = {const.k*temperature/fermi_energy:.4f}")
print("PASS")
```

Running it gives:

```
DISK SIMULATION, units l = v = 1, 2 pi R/l = 1
disk radius a/l = 0.0008, a/R = 0.0050
electrons = 8000
never collide: disks 0.3648, exp(-1) 0.3679
next hit on same disk: disks 0.3685
largest change of exp(i psi) on return = 1.5e-10
velocity correlation in rotating frame:
 t nu=0.5: disks 0.5101, delay eq 0.5134, Boltzmann 0.5134
 t nu=1.5: disks 0.3371, delay eq 0.3395, Boltzmann 0.1353
 t nu=2.5: disks 0.3638, delay eq 0.3664, Boltzmann 0.0357
D/(v l): disks 0.00966, formula 0.00948
D/(v l): Boltzmann 0.01616
nu K, delay eq = 0.01896 + 0.15545 i
nu K, formula  = 0.01896 + 0.15545 i
strong field: (D/D_B)/(nu T) = 0.7500 at nu T = 0.0001
GaAs ANTIDOT EXAMPLE, rough inputs
electron density = 3.0e+11 cm^-2
effective mass = 0.067 m_e
antidot radius = 100 nm
antidot density = 1.0 um^-2
field = 0.10 T, temperature = 1.5 K
background mobility = 1.0e+07 cm^2/Vs
Fermi wave number = 0.1373 nm^-1
Fermi velocity = 2.372e+05 m/s
Fermi energy = 10.72 meV
mean free path l = 5.000 um
cyclotron radius R = 0.9037 um
2 pi R/l = 1.1356
circling fraction q = 0.3212
return sum S = -0.3584
D_xx = 155.6 cm^2/s, Boltzmann 244.1 cm^2/s
D_xx/Boltzmann = 0.6375
factor from circling 1-q = 0.6788
factor from repeated hits = 0.9392
resistivity = 31.567 ohm, Boltzmann 50.136 ohm
NEGLECTED EFFECTS IN THE EXAMPLE
a/R = 0.1107
disk area fraction = 0.0314
D_xx with finite disks = 146.7 cm^2/s
finite disks/limit formula = 0.943
circling fraction with finite disks = 0.3209
n(R+a)^2 = 1.007, localization below 0.36
background mean free path = 90.4 um
orbit shift per turn = 227 nm, shift/a = 2.27
returns still hitting the disk = 0.331
mobility for shift = a: 5.13e+07 cm^2/Vs
diffraction angle 1/(k_F a) = 0.0728 rad
Landau level spacing = 0.1728 meV
thermal damping of quantum oscillations = 1.1e-05
k_B T/E_F = 0.0121
PASS
```
